# A failing check and its repair

Subject: Hot carriers, coherent phonons and spin relaxation.

```python
# Allen's electron-lattice relaxation from the Bloch-Boltzmann-Peierls equations.
# Under test (hbar = kB = 1): P = -dEe/dt = 2 pi N Int a2F(W) W^2 [n(W,Te)-n(W,TL)] dW
#   -> G (Te-TL), G = pi N lam<w2>, gamma_T = G/Ce = 3 lam<w2>/(pi Te),
# N = DOS at EF (both spins), lam<w^p> = 2 Int a2F W^(p-1) dW, Ce = pi^2 N Te/3.
# Model: free electrons, Debye longitudinal phonons w = c q, |g|^2 = D^2 q/(2 rho c).
# Internal units: eV and angstrom; temperatures and rates in eV.
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, zeta, erf

pi = np.pi
kB = sc.k/sc.e
hbar = sc.hbar/sc.e*1e12                    # eV ps
m = sc.m_e*sc.e*1e-20/sc.hbar**2            # 1/(eV A^2)
def out(label, v, unit=""): print(f"{label} = {v:.5g} {unit}")
def close(a, b, tol): assert abs(a/b - 1) < tol, (a, b, tol)
bose = lambda w, T: 1/np.expm1(w/T)
fermi = lambda mu, T: (lambda e: expit(-(e - mu)/T))

dens, Mu, wD, D, TeK, TLK = 0.06, 60.0, 0.02, 4.0, 1000.0, 300.0
Te, TL = kB*TeK, kB*TLK
rho = dens*Mu*m*sc.atomic_mass/sc.m_e
kF = (3*pi**2*dens)**(1/3); EF = kF**2/(2*m); qD = (6*pi**2*dens)**(1/3); c = wD/qD
dos1 = lambda e: m*np.sqrt(2*m*e)/(2*pi**2)  # per spin
N = 2*dos1(EF)
x, wt = np.polynomial.legendre.leggauss(96)
q = qD*(x + 1)/2; dq = qD*wt/2; w = c*q; g2 = D**2*q/(2*rho*c)
shell = dq*q**2/(2*pi**2)                    # modes per volume

# algebraic identities
X, Y, W, T = sp.symbols("X Y W T", positive=True)   # X = e^(xi/T), Y = e^(W/T)
assert sp.simplify(1/(X*Y+1)*(1-1/(X+1)) - (1/(X+1)-1/(X*Y+1))/(Y-1)) == 0
ser = sp.series(1/(sp.exp(W/T)-1), W, 0, 4).removeO()
assert sp.simplify(ser - (T/W - sp.Rational(1, 2) + W/(12*T) - W**3/(720*T**3))) == 0
f0 = fermi(0, Te)
close(quad(lambda e: f0(e) - f0(e + 0.3), -5, 5, points=[-0.3, 0])[0], 0.3, 1e-8)

# double delta sum with Gaussian deltas on a (k, cos theta) grid
gs = lambda e: np.exp(-e**2/0.005)/np.sqrt(0.005*pi)
kk = np.linspace(kF - 0.04, kF + 0.04, 201)[:, None]; cs = np.linspace(-1, 1, 4001)[None, :]
def nest(qq):
    e1 = kk**2/(2*m) - EF
    return np.sum(kk**2*gs(e1)*gs(e1 + kk*qq*cs/m + qq**2/(2*m)))*4e-4*5e-4/(4*pi**2)
for qq in (0.3, 0.8, 1.4): close(nest(qq), m*m/(4*pi**2*qq), 1e-4)
assert nest(2.8) < 1e-10                     # q > 2 kF
chi = m*m/(4*pi**2*q)
A = m*D**2/(8*pi**2*rho*c**4*kF)
lam = A*wD**2; lw2 = lam*wD**2/2; lw4 = lam*wD**4/3; lw6 = lam*wD**6/4
for p, v in ((0, lam), (2, lw2), (4, lw4), (6, lw6)):
    close(4/N*np.sum(shell*g2*chi*w**(p - 1)), v, 1e-10)
# lambda as -dSigma/dw at kF, T = 0; band-edge terms of order c/vF limit the match
ang = [quad(lambda u: 1/(abs(kF*a*u/m + a*a/(2*m)) + c*a)**2, -1, 1,
            points=[-a/(2*kF)], limit=400)[0] for a in q]
lam_se = np.sum(shell/2*g2*np.array(ang)); close(lam_se, lam, 5e-3)

# Hopfield: sum 2 g^2 w fixed, sum 2 g^2/w not, for two random force-constant matrices
rng = np.random.default_rng(1); Ms = np.repeat([1.0, 3.0], 3); I = rng.normal(size=6); ls = []
for _ in range(2):
    B = rng.normal(size=(6, 6)); K = B@B.T + np.eye(6)
    ev, vec = np.linalg.eigh(K/np.sqrt(np.outer(Ms, Ms))); om = np.sqrt(ev)
    gg = (vec.T@(I/np.sqrt(Ms)))**2/(2*om)
    close(np.sum(2*gg*om), np.sum(I**2/Ms), 1e-12); ls.append(np.sum(2*gg/om))
assert abs(ls[0]/ls[1] - 1) > 1e-2

# collision integrals from their definitions (angle done with the energy delta)
def collide(f, nq, eps):
    h = eps[1] - eps[0]; E = eps[:, None]; k = np.sqrt(2*m*E)
    up = np.abs(q*q/(2*m) - w) < k*q/m; dn = np.abs(q*q/(2*m) + w) < k*q/m
    a, fu, fd = f(E), f(E + w), f(E - w)
    bu = up*(fu*(1 - a)*(nq + 1) - a*(1 - fu)*nq)
    bd = dn*(fd*(1 - a)*nq - a*(1 - fd)*(nq + 1))
    fdot = 2*pi*np.sum(shell/2*g2*m/(k*q)*(bu + bd), axis=1)
    ndot = 4*pi*g2*m*m/(4*pi**2*q)*h*bu.sum(axis=0)
    d = 2*dos1(eps)*h
    return (-np.sum(d*(eps - EF)*fdot), np.sum(shell*w*ndot), np.sum(d*fdot),
            np.sum(d*np.abs(fdot)), ndot)
eps = np.arange(1e-3, EF + 8, 0.004)
phi, T1, T2 = 0.1, kB*300, kB*3000
fa, fb = fermi(EF, T1), fermi(EF, T2)
fmix = lambda e: (1 - phi)*fa(e) + phi*fb(e)
r = collide(fmix, bose(w, TL)*(1 + 0.5*np.sin(3*q)), eps)
close(r[0], r[1], 1e-4); assert abs(r[2]) < 1e-6*r[3]
assert collide(fermi(EF, TL), bose(w, TL), eps)[3] < 1e-9*r[3]

# electronic heat capacity from the energy at fixed density
y, wy = np.polynomial.legendre.leggauss(400)
def moments(mu, T):
    lo = mu - 40*T; e = mu + 40*T*y; d = 2*dos1(e)*fermi(mu, T)(e)*40*T*wy
    return 4/3*lo*dos1(lo) + d.sum(), 0.8*lo**2*dos1(lo) + (d*e).sum()
mu_of = lambda T: brentq(lambda u: moments(u, T)[0] - dens, EF - 0.1, EF + 0.1, xtol=1e-15)
dT = 10*kB
Ce_num = (moments(mu_of(Te+dT), Te+dT)[1] - moments(mu_of(Te-dT), Te-dT)[1])/(2*dT)
sg = pi**2*N/3; Ce = sg*Te
close(Ce_num, Ce*(1 - 0.3*pi**2*(Te/EF)**2), 2e-5)

# power, G, Allen rate
r = collide(fermi(mu_of(Te), Te), bose(w, TL), eps); P = r[0]
power = lambda a, b: 2*pi*N*quad(lambda o: A*o**4*(bose(o, a) - bose(o, b)), 1e-9, wD,
                                 epsabs=0, epsrel=1e-11)[0]
close(P, power(Te, TL), 1e-8)
gq = 2*pi*w*g2*chi
assert np.max(np.abs(r[4]/(2*gq*(bose(w, Te) - bose(w, TL))) - 1)) < 1e-7
G = pi*N*lw2; gam = 3*lw2/(pi*Te); gam_bbp = P/(Ce_num*(Te - TL))
c1 = lw4/(12*lw2*Te*TL); c2 = lw6*(Te**2 + Te*TL + TL**2)/(720*lw2*Te**3*TL**3)
ratio = P/(G*(Te - TL))
close(ratio - 1 + c1, c2, 0.05); close(gam_bbp, gam, 1.5*c1)
# low temperature
tl_e, tl_l = 10*kB, 5*kB
Plow = collide(fermi(EF, tl_e), bose(w, tl_l), np.linspace(EF - 0.06, EF + 0.06, 1201))[0]
close(Plow, 2*pi*N*A*24*zeta(5)*(tl_e**5 - tl_l**5), 1e-4)
low_ratio = Plow/(G*(tl_e - tl_l)); assert low_ratio < 0.05
# nonthermal electrons
Pn = collide(fmix, bose(w, TL), eps)[0]; fm = fmix(eps)
Tstar = 0.004*np.sum(fm*(1 - fm)); Teq = np.sqrt((1 - phi)*T1**2 + phi*T2**2)
fp = (1-phi)*fa(eps)*(1-fa(eps))/T1 + phi*fb(eps)*(1-fb(eps))/T2
close(Pn, G*(Tstar - TL), 0.015)
close(Pn, G*(Tstar - TL) + pi*N*lw4*(0.002*np.sum(fp**2) - 1/(12*TL)), 5e-4)
nt_ratio = Pn/power(Teq, TL); assert nt_ratio < 0.7

# cooling curves, time in ps
opt = dict(rtol=1e-11, atol=1e-14, dense_output=True, method="DOP853")
a_rate = 3*lw2/pi/hbar
s0 = solve_ivp(lambda t, u: -G*(u - TL)/(sg*u)/hbar, (0, 2), [Te], **opt).sol
t_half = ((Te - TL)/2 + TL*np.log(2))/a_rate
close(s0(t_half)[0], (Te + TL)/2, 1e-8)
CL = 3*dens
s1 = solve_ivp(lambda t, u: G*(u[0]-u[1])/hbar*np.array([-1/(sg*u[0]), 1/CL]),
               (0, 8), [Te, TL], **opt).sol
Tf = (-CL + np.sqrt(CL**2 + 2*sg*(sg*Te**2/2 + CL*TL)))/sg
close(s1(8)[0], Tf, 1e-7)
late = G*(1/(sg*Tf) + 1/CL)/hbar; gap = lambda t: s1(t)[0] - s1(t)[1]
close(np.log(gap(3)/gap(3.5))/0.5, late, 1e-3)
def rhs_th(t, u):
    p = np.sum(shell*w*2*gq*(bose(w, u[0]) - bose(w, u[1])))/hbar
    nb = bose(w, u[1])
    return [-p/(sg*u[0]), p/(3*np.sum(shell*(w/u[1])**2*nb*(nb + 1)))]
def rhs_mode(t, u):
    nd = 2*gq*(bose(w, u[0]) - u[1:])/hbar
    return np.concatenate(([-np.sum(shell*w*nd)/(sg*u[0])], nd))
s2 = solve_ivp(rhs_th, (0, 2), [Te, TL], **opt).sol
s3 = solve_ivp(rhs_mode, (0, 2), np.concatenate(([Te], bose(w, TL))), **opt).sol
close(s2(0.5)[0], s1(0.5)[0], 0.02)
assert all(s3(t)[0] > s2(t)[0] for t in (0.5, 1, 2)) and s3(2)[0] - s2(2)[0] > 5*kB

# flat DOS plus Gaussian peak below EF (EF = 0), constant vertex, Einstein mode
pa, pc, pw, wE = 10.0, -2.0, 0.5, 0.015
e = np.arange(-12, 12, 0.002); pk = lambda z: pa*np.exp(-(z - pc)**2/(2*pw**2))
filled = pa*pw*np.sqrt(pi/2)*(1 + erf(-pc/(pw*np.sqrt(2)))); Gr = []
for TK in (1000, 5000):
    t = kB*TK
    mu = brentq(lambda u: u + 0.002*np.sum(pk(e)*fermi(u, t)(e)) - filled, -1, 1)
    f, fu, n = fermi(mu, t)(e), fermi(mu, t)(e + wE), bose(wE, TL)
    direct = 0.002*np.sum((1+pk(e))*(1+pk(e+wE))*(fu*(1-f)*(n+1) - f*(1-fu)*n))
    avg = 0.002*np.sum((1 + pk(e))**2*f*(1 - f)/t)
    close(direct, wE*(bose(wE, t) - n)*avg, 1e-3); Gr.append((mu, avg/(1 + pk(0))**2))
assert Gr[0][1] < 1.05 and Gr[1][1] > 2

for l, v, u in [("n", dens, "1/A^3"), ("M", Mu, "u"), ("hbar wD", wD, "eV"), ("D", D, "eV"),
    ("Te", TeK, "K"), ("TL", TLK, "K"), ("kB Te", Te, "eV"), ("kB TL", TL, "eV"),
    ("kB", kB, "eV/K"), ("hbar", hbar, "eV ps"), ("hbar^2/m", 1/m, "eV A^2"),
    ("rho wD^2", rho*wD**2, "eV/A^5"), ("kF", kF, "1/A"), ("EF", EF, "eV"),
    ("qD", qD, "1/A"), ("hbar c", c, "eV A"), ("Debye temperature", wD/kB, "K"),
    ("N both spins", N, "1/(eV A^3)"), ("A", A, "1/eV^2"), ("lambda", lam, ""),
    ("lambda from self-energy", lam_se, ""), ("lambda<(hbar w)^2>", lw2, "eV^2"),
    ("<w4>/<w2>", lw4/lw2, "eV^2"), ("2 gamma_q at qD", 2*wD*D**2*m*m/(4*pi*rho*c)/hbar, "1/ps"),
    ("G", G*kB/hbar, "eV/(A^3 ps K)"), ("G", G*kB/hbar*sc.e*1e42, "W/(m^3 K)"),
    ("Ce Sommerfeld", Ce*kB, "eV/(A^3 K)"), ("Ce numeric/Sommerfeld", Ce_num/Ce, ""),
    ("CL = 3 n kB", CL*kB, "eV/(A^3 K)"), ("P from BBP", P/hbar, "eV/(A^3 ps)"),
    ("G (Te-TL)", G*(Te-TL)/hbar, "eV/(A^3 ps)"), ("P/[G(Te-TL)]", ratio, ""),
    ("first correction", c1, ""), ("second correction", c2, ""),
    ("gamma_T Allen", gam/hbar, "1/ps"), ("gamma_T from BBP", gam_bbp/hbar, "1/ps"),
    ("1/gamma_T Allen", hbar/gam, "ps"), ("a = gamma_T Te", a_rate/kB, "K/ps"),
    ("half time, fixed TL", t_half, "ps"), ("ln2/gamma_T(Te)", np.log(2)*hbar/gam, "ps"),
    ("final T, two-temperature", Tf/kB, "K"), ("late rate", late, "1/ps"),
    ("G/CL", G/CL/hbar, "1/ps"), ("P/[G dT] at 10 K, 5 K", low_ratio, ""),
    ("T* of 0.9 f(300 K)+0.1 f(3000 K)", Tstar/kB, "K"), ("T of equal energy", Teq/kB, "K"),
    ("P nonthermal/P thermal", nt_ratio, "")]:
    out(l, v, u)
for t in (0.5, 1.0, 2.0):
    print(f"Te({t} ps) const G / Debye / mode-resolved = "
          f"{s1(t)[0]/kB:.1f} / {s2(t)[0]/kB:.1f} / {s3(t)[0]/kB:.1f} K")
print(f"DOS peak: height {pa} N0, centre {pc} eV, width {pw} eV, mode {wE} eV")
for TK, (mu, v) in zip((1000, 5000), Gr):
    print(f"Te = {TK} K: mu = {mu:.4f} eV, G(Te)/G = {v:.4f}")
print("checks complete")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 65, in <module>
    assert abs(ls[0]/ls[1] - 1) > 1e-2
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed line asserted that the λ-like sum Σ2g²/ω differs by more than 1% between two independently drawn random force-constant matrices. That sum equals IᵀK⁻¹I, nothing forces two random draws to differ in it, and for this seed they agreed within 1%; the Hopfield equality itself passed for both matrices. The second matrix is now K₂ = 2K₁ + CCᵀ, a stiffer lattice with different eigenvectors, and each λ-like sum is newly checked against IᵀK⁻¹I from a linear solve. The asserted change is tightened from more than 1% to more than a factor 2 and the ratio is printed; no other test or tolerance changes.

The change:

```diff
@@ -56,12 +56,16 @@
 lam_se = np.sum(shell/2*g2*np.array(ang)); close(lam_se, lam, 5e-3)
 
-# Hopfield: sum 2 g^2 w fixed, sum 2 g^2/w not, for two random force-constant matrices
+# Hopfield: sum 2 g^2 w = sum I^2/M for any force constants K, while
+# sum 2 g^2/w = I K^-1 I; the second K is 2 K1 plus a positive matrix (stiffer lattice)
 rng = np.random.default_rng(1); Ms = np.repeat([1.0, 3.0], 3); I = rng.normal(size=6); ls = []
-for _ in range(2):
-    B = rng.normal(size=(6, 6)); K = B@B.T + np.eye(6)
+B1, B2 = rng.normal(size=(6, 6)), rng.normal(size=(6, 6))
+K1 = B1@B1.T + np.eye(6)
+for K in (K1, 2*K1 + B2@B2.T):
     ev, vec = np.linalg.eigh(K/np.sqrt(np.outer(Ms, Ms))); om = np.sqrt(ev)
     gg = (vec.T@(I/np.sqrt(Ms)))**2/(2*om)
-    close(np.sum(2*gg*om), np.sum(I**2/Ms), 1e-12); ls.append(np.sum(2*gg/om))
-assert abs(ls[0]/ls[1] - 1) > 1e-2
+    close(np.sum(2*gg*om), np.sum(I**2/Ms), 1e-12)
+    ls.append(np.sum(2*gg/om))
+    close(ls[-1], I@np.linalg.solve(K, I), 1e-10)
+assert ls[0]/ls[1] > 2
 
 # collision integrals from their definitions (angle done with the energy delta)
@@ -166,4 +170,5 @@
     ("lambda from self-energy", lam_se, ""), ("lambda<(hbar w)^2>", lw2, "eV^2"),
     ("<w4>/<w2>", lw4/lw2, "eV^2"), ("2 gamma_q at qD", 2*wD*D**2*m*m/(4*pi*rho*c)/hbar, "1/ps"),
+    ("Hopfield test: lambda soft/stiff at equal lambda<w2>", ls[0]/ls[1], ""),
     ("G", G*kB/hbar, "eV/(A^3 ps K)"), ("G", G*kB/hbar*sc.e*1e42, "W/(m^3 K)"),
     ("Ce Sommerfeld", Ce*kB, "eV/(A^3 K)"), ("Ce numeric/Sommerfeld", Ce_num/Ce, ""),
```

After the repair:

```
n = 0.06 1/A^3
M = 60 u
hbar wD = 0.02 eV
D = 4 eV
Te = 1000 K
TL = 300 K
kB Te = 0.086173 eV
kB TL = 0.025852 eV
kB = 8.6173e-05 eV/K
hbar = 0.00065821 eV ps
hbar^2/m = 7.62 eV A^2
rho wD^2 = 0.34448 eV/A^5
kF = 1.2111 1/A
EF = 5.5886 eV
qD = 1.5259 1/A
hbar c = 0.013107 eV A
Debye temperature = 232.09 K
N both spins = 0.016104 1/(eV A^3)
A = 863.96 1/eV^2
lambda = 0.34558 
lambda from self-energy = 0.34496 
lambda<(hbar w)^2> = 6.9117e-05 eV^2
<w4>/<w2> = 0.00026667 eV^2
2 gamma_q at qD = 0.11806 1/ps
Hopfield test: lambda soft/stiff at equal lambda<w2> = 3.8539 
G = 4.578e-07 eV/(A^3 ps K)
G = 7.3348e+16 W/(m^3 K)
Ce Sommerfeld = 3.9343e-07 eV/(A^3 K)
Ce numeric/Sommerfeld = 0.99929 
CL = 3 n kB = 1.5511e-05 eV/(A^3 K)
P from BBP = 0.0003173 eV/(A^3 ps)
G (Te-TL) = 0.00032046 eV/(A^3 ps)
P/[G(Te-TL)] = 0.99013 
first correction = 0.0099752 
second correction = 0.00010373 
gamma_T Allen = 1.1636 1/ps
gamma_T from BBP = 1.153 1/ps
1/gamma_T Allen = 0.85938 ps
a = gamma_T Te = 1163.6 K/ps
half time, fixed TL = 0.47948 ps
ln2/gamma_T(Te) = 0.59568 ps
final T, two-temperature = 311.45 K
late rate = 3.7657 1/ps
G/CL = 0.029514 1/ps
P/[G dT] at 10 K, 5 K = 0.00066471 
T* of 0.9 f(300 K)+0.1 f(3000 K) = 649.51 K
T of equal energy = 990.45 K
P nonthermal/P thermal = 0.50895 
Te(0.5 ps) const G / Debye / mode-resolved = 640.2 / 643.9 / 650.2 K
Te(1.0 ps) const G / Debye / mode-resolved = 414.3 / 419.1 / 438.2 K
Te(2.0 ps) const G / Debye / mode-resolved = 314.7 / 315.6 / 341.0 K
DOS peak: height 10.0 N0, centre -2.0 eV, width 0.5 eV, mode 0.015 eV
Te = 1000 K: mu = 0.0005 eV, G(Te)/G = 1.0073
Te = 5000 K: mu = 0.1570 eV, G(Te)/G = 3.5384
checks complete
```
